**Sandorfy C model: the sigma gap of a silicon run against its length**

A run of $N$ silicon atoms has $M=N-1$ bonds, with vicinal coupling magnitude $v$ inside each bond and geminal magnitude $g$ on each shared atom. For $v>g$ the gap is $2\sqrt{(v-g)^2+4vg\sin^2(q/2)}$, where $q$ is the smallest positive root of $v\sin((M+1)q)=g\sin(Mq)$. The program asserts that this formula agrees with direct diagonalization for 1 to 40 bonds at four ratios $g/v$, and that the gap falls at every step while staying above $2(v-g)$. It also asserts the long-run law, the constant gap at $g=0$, the opposite parity of the frontier orbitals and the closing of the gap when the couplings are exchanged. With $v=3.2$ eV and $g=1.2$ eV the output shows a gap of 6.40 eV at $N=2$, 4.41 eV at $N=6$ and a limit of 4.00 eV. Separate estimates show that side bonds and electron interaction move these values by several tenths of an eV or more. With either effect included, the longest run computed still has a lower excitation energy than the shortest.

## Numerical check

```python
"""Sandorfy C model of a run of N silicon atoms with M = N-1 Si-Si bonds.
Two backbone hybrids per bond, all at energy zero, one electron per hybrid.
v: magnitude of vicinal coupling (two hybrids of one bond), matrix element -v
g: magnitude of geminal coupling (two hybrids of one atom), matrix element -g
Result under test: for v > g > 0 the frontier orbital gap falls strictly with M,
    gap = 2 sqrt((v-g)^2 + 4 v g sin^2(q/2)),
with q the smallest positive root of v sin((M+1)q) = g sin(Mq),
and tends to 2(v-g). Energies in eV, lengths in angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq


def chain(M, v, g):
    t = np.where(np.arange(2 * M - 1) % 2 == 0, v, g).astype(float)
    return -(np.diag(t, 1) + np.diag(t, -1))


def gap(H):
    e = np.linalg.eigvalsh(H)
    n = len(e) // 2
    return e[n] - e[n - 1]


def condition(q, M, v, g):
    return v * np.sin((M + 1) * q) - g * np.sin(M * q)


def smallest_root(M, v, g):
    return brentq(condition, 1e-7, np.pi / (M + 1), args=(M, v, g), xtol=1e-14)


def gap_formula(M, v, g):
    q = smallest_root(M, v, g)
    return 2 * np.sqrt((v - g) ** 2 + 4 * v * g * np.sin(q / 2) ** 2)


v, g = 3.2, 1.2
photon = 5.0
limit = 2 * (v - g)

# Geminal coupling from the definition of four sp3 hybrids
signs = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
hybrids = 0.5 * np.hstack([np.ones((4, 1)), signs])
E_s, E_p = -5.0, -0.2
atom_H = hybrids @ np.diag([E_s, E_p, E_p, E_p]) @ hybrids.T
assert np.allclose(hybrids @ hybrids.T, np.eye(4))
assert np.allclose(atom_H[np.triu_indices(4, 1)], (E_s - E_p) / 4)

# Gap formula and strict fall, against diagonalization, for several ratios
for ratio in (0.1, g / v, 0.7, 0.95):
    direct = np.array([gap(chain(M, v, ratio * v)) for M in range(1, 41)])
    formula = [gap_formula(M, v, ratio * v) for M in range(1, 41)]
    roots = [smallest_root(M, v, ratio * v) for M in range(1, 41)]
    assert np.allclose(direct, formula, atol=1e-9)
    assert np.all(np.diff(direct) < 0) and np.all(np.diff(roots) < 0)
    assert np.all(direct > 2 * v * (1 - ratio))
assert abs(gap(chain(1, v, g)) - 2 * v) < 1e-12
assert abs(gap(chain(2, v, g)) - (2 * np.sqrt(v**2 + g**2 / 4) - g)) < 1e-12

# The real roots give the whole spectrum, so no level is missed
M = 6
grid = np.linspace(1e-4, np.pi - 1e-4, 2001)
f = condition(grid, M, v, g)
all_q = np.array([brentq(condition, grid[i], grid[i + 1], args=(M, v, g))
                  for i in np.nonzero(f[:-1] * f[1:] < 0)[0]])
levels = np.sqrt(v**2 + g**2 - 2 * v * g * np.cos(all_q))
assert len(all_q) == M
assert np.allclose(np.sort(np.r_[-levels, levels]),
                   np.linalg.eigvalsh(chain(M, v, g)), atol=1e-9)

# Sign of g, role of g, weak geminal coupling, reversed order of couplings
assert np.allclose(np.linalg.eigvalsh(chain(M, v, g)),
                   np.linalg.eigvalsh(chain(M, v, -g)))
assert np.allclose([gap(chain(m, v, 0)) for m in range(1, 9)], 2 * v)
weak = 0.01
for m in range(1, 9):
    first_order = 2 * v - 2 * weak * np.cos(np.pi / (m + 1))
    assert abs(gap(chain(m, v, weak)) - first_order) < weak**2 / v
assert gap(chain(40, g, v)) < 1e-6

# Long run and closed ring
M_long = 400
long_H = chain(M_long, v, g)
excess = gap(long_H) - limit
q_long = np.pi / (M_long + v / (v - g))
assert 0 < excess < 1e-3
assert abs(excess / (v * g * q_long**2 / (v - g)) - 1) < 1e-3
ring = chain(40, v, g)
ring[0, -1] = ring[-1, 0] = -g
assert abs(gap(ring) - limit) < 1e-9


def homo_parts(M):
    psi = np.linalg.eigh(chain(M, v, g))[1][:, M - 1]
    return psi @ chain(M, v, 0) @ psi, psi @ chain(M, 0, g) @ psi


assert np.allclose(homo_parts(M_long), (-v, g), atol=1e-3)

# Planar zigzag geometry with hybrid centres displaced along the bonds
bond_length, displacement = 2.35, 0.60
half_angle = np.arccos(-1 / 3) / 2


def positions(M):
    i = np.arange(M + 1)
    atoms = bond_length * np.c_[i * np.sin(half_angle),
                                (i % 2) * np.cos(half_angle)]
    atoms[:, 0] -= atoms[:, 0].mean()
    unit = np.diff(atoms, axis=0) / bond_length
    r = np.empty((2 * M, 2))
    r[0::2] = atoms[:-1] + displacement * unit
    r[1::2] = atoms[1:] - displacement * unit
    return r


def transition_length(M):
    C = np.linalg.eigh(chain(M, v, g))[1]
    homo, lumo = C[:, M - 1], C[:, M]
    # opposite parity under end-to-end reversal
    assert abs(homo @ homo[::-1] + lumo @ lumo[::-1]) < 1e-8
    return abs(np.sum(positions(M)[:, 0] * homo * lumo))


assert min(transition_length(m) for m in range(1, 13)) > 0.3

# Electron interaction: mean field and single excitations, Ohno repulsion
U = 6.0
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10


def repulsion(M):
    r = positions(M)
    d = np.linalg.norm(r[:, None] - r[None], axis=2)
    return U / np.sqrt(1 + (U * d / coulomb) ** 2)


def bright_excitation(M):
    H, V = chain(M, v, g), repulsion(M)
    C = np.linalg.eigh(H)[1]
    P = 2 * C[:, :M] @ C[:, :M].T
    for _ in range(500):
        e, C = np.linalg.eigh(H - 0.5 * P * V)
        new = 2 * C[:, :M] @ C[:, :M].T
        change = np.abs(new - P).max()
        P = new
        if change < 1e-11:
            break
    assert change < 1e-9 and np.allclose(np.diag(P), 1)
    occ, vir = C[:, :M], C[:, M:]
    pair = np.einsum('mi,ma->mia', occ, vir).reshape(2 * M, -1)
    oo = np.einsum('mi,mj->mij', occ, occ).reshape(2 * M, -1)
    vv = np.einsum('ma,mb->mab', vir, vir).reshape(2 * M, -1)
    attraction = (oo.T @ V @ vv).reshape(M, M, M, M)
    attraction = attraction.transpose(0, 2, 1, 3).reshape(M * M, M * M)
    A = np.diag((e[None, M:] - e[:M, None]).ravel())
    A = A + 2 * pair.T @ V @ pair - attraction
    w, X = np.linalg.eigh(A)
    length = np.abs(positions(M)[:, 0] @ pair @ X)
    return w[np.nonzero(length > 0.1)[0][0]]


interacting = np.array([bright_excitation(m) for m in range(1, 11)])
V1 = repulsion(1)
assert abs(interacting[0] - (2 * v + (U - V1[0, 1]) / 2)) < 1e-9
assert np.all(np.diff(interacting) < 0)

# Side bonds: all four hybrids of each atom, every side bond included
v_side = 4.0


def with_side_bonds(N, g_side):
    n_side = 2 * N + 2
    H = np.zeros((4 * N + n_side,) * 2)
    extra = 4 * N
    for i in range(N):
        side = [2, 3] + ([0] if i == 0 else []) + ([1] if i == N - 1 else [])
        for a in range(4):
            for b in range(a):
                c = g_side if (a in side or b in side) else g
                H[4 * i + a, 4 * i + b] = -c
        if i < N - 1:
            H[4 * (i + 1), 4 * i + 1] = -v
        for a in side:
            H[extra, 4 * i + a] = -v_side
            extra += 1
    assert extra == len(H)
    return H + H.T


assert abs(gap(with_side_bonds(6, 0.0)) - gap(chain(5, v, g))) < 1e-9
side_gaps = {N: gap(with_side_bonds(N, g)) for N in (2, 4, 6, 20)}
assert side_gaps[20] < side_gaps[2]

# Dihedral-dependent pi part of the coupling across a bond
V_pp_pi = -0.5
directions = signs / np.sqrt(3)
axis, other = directions[0], directions[1]
perpendicular = other - (other @ axis) * axis
pi_factor = 0.75 * perpendicular @ perpendicular
assert abs(pi_factor - 2 / 3) < 1e-12


def with_dihedral(M, degrees):
    H = chain(M, v, g)
    w = pi_factor * V_pp_pi * np.cos(np.radians(degrees))
    for j in range(1, 2 * M - 3, 2):
        H[j, j + 3] = H[j + 3, j] = w
    return H


M6 = 5
gap6 = gap(chain(M6, v, g))
anti, gauche = gap(with_dihedral(M6, 180)), gap(with_dihedral(M6, 60))
assert anti < gap6 < gauche

# End hybrids shifted, and a static field along the chain
end_shift = -1.0
H_end = chain(M6, v, g)
H_end[0, 0] = H_end[-1, -1] = end_shift
field_MV_cm = 1.0
field = field_MV_cm * 1e8 * 1e-10
H_field = chain(M6, v, g) + np.diag(field * positions(M6)[:, 0])

# Bond-length motion; vicinal coupling taken as inverse square of length
T, stiffness, mass_Si = 300.0, 10.0, 28.0
k_SI = stiffness * const.e * 1e20
omega = np.sqrt(k_SI / (mass_Si / 2 * const.atomic_mass))
quantum = const.hbar * omega
rms = 1e10 * np.sqrt(quantum / (2 * k_SI)
                     / np.tanh(quantum / (2 * const.k * T)))
rng = np.random.default_rng(1)
stretch = rms * rng.standard_normal((4000, M6))
batch = np.repeat(chain(M6, v, g)[None], 4000, axis=0)
for j in range(M6):
    value = -v * (bond_length / (bond_length + stretch[:, j])) ** 2
    batch[:, 2 * j, 2 * j + 1] = batch[:, 2 * j + 1, 2 * j] = value
e = np.linalg.eigvalsh(batch)
moving = e[:, M6] - e[:, M6 - 1]

to_nm = const.h * const.c / const.e * 1e9
N_threshold = next(m + 1 for m in range(1, 100) if gap(chain(m, v, g)) < photon)

print(f"vicinal magnitude v = {v:.2f} eV, geminal magnitude g = {g:.2f} eV")
print(f"s-p energy separation implied by g = {4 * g:.2f} eV")
print("N atoms, root q (rad), gap (eV), small-g estimate (eV):")
for N in (2, 3, 4, 5, 6, 8, 11, 21):
    m = N - 1
    print(f"  {N:3d}  {smallest_root(m, v, g):.4f}  {gap(chain(m, v, g)):.3f}"
          f"  {2 * v - 2 * g * np.cos(np.pi / (m + 1)):.3f}")
print(f"limit 2(v-g) = {limit:.3f} eV")
print(f"wavelength at N=2: {to_nm / (2 * v):.0f} nm; "
      f"at the limit: {to_nm / limit:.0f} nm")
print(f"N=401: gap minus limit = {excess:.3e} eV, "
      f"asymptotic law = {v * g * q_long**2 / (v - g):.3e} eV")
print(f"photon = {photon:.2f} eV; shortest run with smaller gap: N = {N_threshold}")
print("top filled orbital: N, vicinal part (eV), geminal part (eV):")
for N in (2, 3, 6, 21):
    a, b = homo_parts(N - 1)
    print(f"  {N:3d}  {a:.3f}  {b:.3f}")
print("transition length projected on zigzag axis (angstrom): "
      + ", ".join(f"N={N}: {transition_length(N - 1):.2f}" for N in (2, 4, 6)))
print(f"couplings exchanged (v=1.2, g=3.2 eV), N=11: gap = "
      f"{gap(chain(10, g, v)):.2e} eV")
print("Sizes of neglected effects")
print(f"Si-Si length = {bond_length:.2f} angstrom, "
      f"hybrid displacement = {displacement:.2f} angstrom")
print(f"Ohno on-site repulsion U = {U:.1f} eV, "
      f"within one bond = {V1[0, 1]:.2f} eV")
print("N, lowest bright excitation with interaction (eV):")
for N in (2, 3, 4, 6, 8, 11):
    print(f"  {N:3d}  {interacting[N - 2]:.3f}")
print(f"side-bond coupling = {v_side:.1f} eV; gaps with side bonds (eV): "
      + ", ".join(f"N={N}: {x:.3f}" for N, x in side_gaps.items()))
print(f"pp-pi coupling = {V_pp_pi:.2f} eV, amplitude across a bond = "
      f"{pi_factor * abs(V_pp_pi):.3f} eV")
print(f"N=6 gap: all dihedrals 180 deg {anti:.3f} eV, 60 deg {gauche:.3f} eV")
print(f"N=6, end hybrids shifted by {end_shift:.1f} eV: "
      f"gap change = {gap(H_end) - gap6:+.3f} eV")
print(f"stiffness = {stretch.shape[1] * 0 + stiffness:.0f} eV/angstrom^2, "
      f"Si mass = {mass_Si:.0f} u, T = {T:.0f} K")
print(f"stretch quantum = {quantum / const.e:.4f} eV, "
      f"rms stretch = {rms:.3f} angstrom")
print(f"N=6 gap with bond motion: mean shift = {moving.mean() - gap6:+.3f} eV, "
      f"spread = {moving.std():.3f} eV")
print(f"N=6, field {field_MV_cm:.1f} MV/cm: "
      f"gap change = {gap(H_field) - gap6:+.2e} eV")
print("checks complete")
```

It prints:

```
vicinal magnitude v = 3.20 eV, geminal magnitude g = 1.20 eV
s-p energy separation implied by g = 4.80 eV
N atoms, root q (rad), gap (eV), small-g estimate (eV):
    2  1.3822  6.400  6.400
    3  0.9242  5.312  5.200
    4  0.7035  4.826  4.703
    5  0.5708  4.568  4.458
    6  0.4812  4.415  4.322
    8  0.3672  4.248  4.183
   11  0.2714  4.138  4.097
   21  0.1455  4.040  4.027
limit 2(v-g) = 4.000 eV
wavelength at N=2: 194 nm; at the limit: 310 nm
N=401: gap minus limit = 1.175e-04 eV, asymptotic law = 1.175e-04 eV
photon = 5.00 eV; shortest run with smaller gap: N = 4
top filled orbital: N, vicinal part (eV), geminal part (eV):
    2  -3.200  0.000
    3  -3.145  0.489
    6  -3.143  0.936
   21  -3.190  1.170
transition length projected on zigzag axis (angstrom): N=2: 0.47, N=4: 0.76, N=6: 0.88
couplings exchanged (v=1.2, g=3.2 eV), N=11: gap = 3.02e-04 eV
Sizes of neglected effects
Si-Si length = 2.35 angstrom, hybrid displacement = 0.60 angstrom
Ohno on-site repulsion U = 6.0 eV, within one bond = 5.41 eV
N, lowest bright excitation with interaction (eV):
    2  6.695
    3  5.811
    4  5.432
    6  5.108
    8  4.965
   11  4.859
side-bond coupling = 4.0 eV; gaps with side bonds (eV): N=2: 4.510, N=4: 3.835, N=6: 3.620, N=20: 3.399
pp-pi coupling = -0.50 eV, amplitude across a bond = 0.333 eV
N=6 gap: all dihedrals 180 deg 4.089 eV, 60 deg 4.581 eV
N=6, end hybrids shifted by -1.0 eV: gap change = -0.054 eV
stiffness = 10 eV/angstrom^2, Si mass = 28 u, T = 300 K
stretch quantum = 0.0546 eV, rms stretch = 0.059 angstrom
N=6 gap with bond motion: mean shift = -0.020 eV, spread = 0.150 eV
N=6, field 1.0 MV/cm: gap change = -1.76e-03 eV
checks complete
```
